# Mode softening needed to equalise the 2H and 1T′ free energies: verification in Python

```python
"""
Result under test: two crystal phases separated by a static energy E have equal
free energies at temperature T if nine classical harmonic modes per MX2 unit
all soften by the fraction s = 1 - exp(-E / (9 k T)).

Symbols: E = energy of 1T' minus 2H, k = Boltzmann constant, T = temperature,
w = mode energy hbar*omega, s = fractional fall of frequency.
Energies are in meV per MX2 unit. Oscillator integrals use hbar = mass = 1.
Mode energies and material parameters are rough values in the MoTe2 regime.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy, expit

K_MEV = const.k / const.e * 1000.0
ENERGY = 40.0
TEMP = 1100.0
KT = K_MEV * TEMP
MODES = np.array([8, 10, 12, 15, 15, 21, 29, 29, 36], dtype=float)
N_MODES = len(MODES)


def softening(energy, temperature=TEMP, count=N_MODES):
    """Derived formula for equal softening of a given number of modes."""
    return 1 - np.exp(-energy / (count * K_MEV * temperature))


def classical_free_energy(w, temperature):
    """Free energy from direct integration over momentum and position."""
    kt = K_MEV * temperature
    p_width = np.sqrt(kt)
    x_width = p_width / w
    p_part = quad(lambda p: np.exp(-p*p/(2*kt)),
                  -10*p_width, 10*p_width, epsabs=1e-11, epsrel=1e-11)[0]
    x_part = quad(lambda x: np.exp(-w*w*x*x/(2*kt)),
                  -10*x_width, 10*x_width, epsabs=1e-11, epsrel=1e-11)[0]
    return -kt * np.log(p_part * x_part / (2*np.pi))


def classical_difference(ratios, temperature=TEMP):
    """Free energy of 1T' minus 2H from phase-space integrals."""
    soft = sum(classical_free_energy(w, temperature) for w in MODES*ratios)
    hard = sum(classical_free_energy(w, temperature) for w in MODES)
    return ENERGY + soft - hard


def quantum_free_energy(w):
    """Free energy from the explicit sum over oscillator levels."""
    levels = (np.arange(3000) + 0.5) * w
    return -KT * np.log(np.exp(-levels/KT).sum())


def quantum_vibrational_difference(s):
    return sum(quantum_free_energy((1-s)*w) - quantum_free_energy(w)
               for w in MODES)


def electronic_free_energy(dos_per_ev, gap, temperature=TEMP):
    """Thermal energy minus T times entropy for symmetric constant bands."""
    kt = K_MEV * temperature

    def integrand(e):
        f = expit(-e/kt)
        return f*e + kt*(xlogy(f, f) + xlogy(1-f, 1-f))

    value = quad(integrand, gap/2, 3000.0, epsabs=1e-9, epsrel=1e-10)[0]
    return 2 * dos_per_ev / 1000.0 * value


# Classical oscillator and the required uniform softening
for mode in MODES:
    assert abs(classical_free_energy(mode, TEMP) - KT*np.log(mode/KT)) < 1e-6
s_formula = softening(ENERGY)
s_numeric = brentq(lambda s: classical_difference(np.full(N_MODES, 1-s)),
                   0.001, 0.2, xtol=1e-11)
assert abs(s_numeric - s_formula) < 1e-7

# Three soft modes can do the work of nine
s_three = softening(ENERGY, count=3)
three_ratios = np.ones(N_MODES)
three_ratios[:3] = 1 - s_three
assert abs(classical_difference(three_ratios)) < 1e-5

# Direction of the transition, entropy and latent heat
ratios = np.full(N_MODES, 1-s_numeric)
df_low = classical_difference(ratios, 1000.0)
df_high = classical_difference(ratios, 1200.0)
entropy = -(df_high - df_low) / 200.0
latent = classical_difference(ratios) + TEMP*entropy
assert df_low > 0 > df_high
assert abs(entropy - ENERGY/TEMP) < 1e-6
assert abs(latent - ENERGY) < 1e-3

# Quantum levels, closed form and high-temperature correction
for mode in MODES:
    closed = KT*np.log(2*np.sinh(mode/(2*KT)))
    assert abs(quantum_free_energy(mode) - closed) < 1e-8


def quantum_correction(s):
    return ((1-s)**2 - 1) * np.sum(MODES**2) / (24*KT)


q_shift = (quantum_vibrational_difference(s_formula)
           - N_MODES*KT*np.log(1-s_formula))
assert abs(q_shift - quantum_correction(s_formula)) < 1e-3
s_quantum = brentq(lambda s: ENERGY + quantum_vibrational_difference(s),
                   0.001, 0.2)
assert abs(s_quantum - softening(ENERGY + q_shift)) < 1e-5

# Alternative convention: the quoted energy already has zero-point energy
s_zpe = brentq(lambda s: ENERGY + s*MODES.sum()/2
               + quantum_vibrational_difference(s), 0.001, 0.2)
static_energy = ENERGY + s_zpe*MODES.sum()/2
residual = (static_energy + N_MODES*KT*np.log(1-s_zpe)
            + quantum_correction(s_zpe))
assert abs(residual) < 2e-3

# Electronic entropy of a metal and of a gapped phase
dos_values = (0.5, 1.0)
metal_shifts = []
for dos in dos_values:
    shift = electronic_free_energy(dos, 0.0)
    expected = -np.pi**2/6 * dos/1000.0 * KT**2
    assert abs(shift/expected - 1) < 1e-6
    metal_shifts.append(shift)
gap_2h = 800.0
dos_2h = 1.0
gap_shift = electronic_free_energy(dos_2h, gap_2h)
gap_expected = -2*dos_2h/1000.0*KT**2*np.exp(-gap_2h/(2*KT))
assert abs(gap_shift/gap_expected - 1) < 0.01
t_electronic = brentq(
    lambda t: ENERGY + N_MODES*K_MEV*t*np.log(1-s_formula)
    + electronic_free_energy(dos_values[0], 0.0, t), 500.0, 1100.0)

# Thermal expansion: numerical minimum against the elastic estimate
lattice_nm = 0.352
stiffness = 50.0
alpha = 7e-6
expansion_excess = 0.20
area_nm2 = np.sqrt(3)/2 * lattice_nm**2
kappa = stiffness * area_nm2*1e-18 / const.e * 1000.0
strain = 2*alpha*TEMP
gruneisen = kappa*strain*(1+strain)/(N_MODES*KT)
minimum = minimize_scalar(
    lambda x: kappa*x*x/2 - N_MODES*gruneisen*KT*np.log1p(x),
    bounds=(0.0, 0.1), method="bounded", options={"xatol": 1e-10})
relaxation = -kappa*strain**2/2
assert abs(minimum.fun/relaxation - 1) < 0.03
expansion_shift = relaxation*((1+expansion_excess)**2 - 1)

# Assumed equal vacancy concentration in both phases
vacancies_per_unit = 0.02
vacancy_cost_difference = -500.0
vacancy_shift = vacancies_per_unit*vacancy_cost_difference


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Static energy, 1T' minus 2H", ENERGY, "meV/unit", 1)
show("Temperature", TEMP, "K", 0)
print("Modes per MX2 unit:", N_MODES)
show("Thermal energy kT", KT, "meV")
show("Nine kT", N_MODES*KT, "meV", 2)
show("E/(9kT), first-order softening", 100*ENERGY/(N_MODES*KT), "%")
show("Frequency ratio 1T'/2H", 1-s_formula, "(no unit)", 5)
show("Uniform softening, formula", 100*s_formula, "%")
show("Uniform softening, phase-space root", 100*s_numeric, "%")
show("Force-constant softening", 100*(1-(1-s_formula)**2), "%")
show("Softening if only three modes soften", 100*s_three, "%")
show("Free-energy difference at 1000 K", df_low, "meV/unit")
show("Free-energy difference at 1200 K", df_high, "meV/unit")
show("Transition entropy", entropy, "meV/K/unit", 5)
show("Transition entropy / k", entropy/K_MEV, "(no unit)", 4)
show("Latent heat", latent, "meV/unit")
show("Softening for E = 30 meV", 100*softening(30.0), "%")
show("Softening for E = 50 meV", 100*softening(50.0), "%")
print("Rough mode energies:", *[f"{w:.0f}" for w in MODES], "meV")
show("Largest mode energy / kT", MODES.max()/KT, "(no unit)")
show("Quantum shift of free-energy difference", q_shift, "meV/unit")
show("Softening with quantum modes", 100*s_quantum, "%")
show("Softening if 40 meV includes zero point", 100*s_zpe, "%")
show("Static energy in that convention", static_energy, "meV/unit")
for dos, shift in zip(dos_values, metal_shifts):
    show("Rough 1T' density of states", dos, "/eV/unit", 1)
    show("  Electronic free energy", shift, "meV/unit")
    show("  Softening with this term", 100*softening(ENERGY+shift), "%")
show("Crossing at fixed softening, DOS 0.5/eV", t_electronic, "K", 0)
show("Rough hot 2H gap", gap_2h/1000, "eV", 1)
show("Rough 2H band-edge density of states", dos_2h, "/eV/unit", 1)
show("2H electronic free energy", gap_shift, "meV/unit")
show("Rough lattice constant", lattice_nm, "nm")
show("Area per unit", area_nm2, "nm^2", 4)
show("Rough area stiffness", stiffness, "N/m", 0)
show("Area stiffness times area", kappa/1000, "eV/unit", 2)
show("Rough linear expansion", alpha*1e6, "1e-6/K", 1)
show("Thermal area strain", 100*strain, "%", 2)
show("Expansion free energy per phase", relaxation, "meV/unit")
show("Assumed extra expansion of 1T'", 100*expansion_excess, "%", 0)
show("Shift from extra expansion", expansion_shift, "meV/unit")
show("Softening with extra expansion",
     100*softening(ENERGY+expansion_shift), "%")
show("Assumed Te vacancies per unit", vacancies_per_unit, "(no unit)", 2)
show("Assumed vacancy cost, 1T' minus 2H",
     vacancy_cost_difference/1000, "eV", 1)
show("Shift from vacancies", vacancy_shift, "meV/unit", 1)
show("Softening with vacancies", 100*softening(ENERGY+vacancy_shift), "%")
print("OK")
```

It prints:

```
Static energy, 1T' minus 2H: 40.0 meV/unit
Temperature: 1100 K
Modes per MX2 unit: 9
Thermal energy kT: 94.791 meV
Nine kT: 853.12 meV
E/(9kT), first-order softening: 4.689 %
Frequency ratio 1T'/2H: 0.95420 (no unit)
Uniform softening, formula: 4.580 %
Uniform softening, phase-space root: 4.580 %
Force-constant softening: 8.951 %
Softening if only three modes soften: 13.122 %
Free-energy difference at 1000 K: 3.636 meV/unit
Free-energy difference at 1200 K: -3.636 meV/unit
Transition entropy: 0.03636 meV/K/unit
Transition entropy / k: 0.4220 (no unit)
Latent heat: 40.000 meV/unit
Softening for E = 30 meV: 3.455 %
Softening for E = 50 meV: 5.692 %
Rough mode energies: 8 10 12 15 15 21 29 29 36 meV
Largest mode energy / kT: 0.380 (no unit)
Quantum shift of free-energy difference: -0.164 meV/unit
Softening with quantum modes: 4.562 %
Softening if 40 meV includes zero point: 5.054 %
Static energy in that convention: 44.422 meV/unit
Rough 1T' density of states: 0.5 /eV/unit
  Electronic free energy: -7.390 meV/unit
  Softening with this term: 3.750 %
Rough 1T' density of states: 1.0 /eV/unit
  Electronic free energy: -14.780 meV/unit
  Softening with this term: 2.913 %
Crossing at fixed softening, DOS 0.5/eV: 949 K
Rough hot 2H gap: 0.8 eV
Rough 2H band-edge density of states: 1.0 /eV/unit
2H electronic free energy: -0.263 meV/unit
Rough lattice constant: 0.352 nm
Area per unit: 0.1073 nm^2
Rough area stiffness: 50 N/m
Area stiffness times area: 33.49 eV/unit
Rough linear expansion: 7.0 1e-6/K
Thermal area strain: 1.54 %
Expansion free energy per phase: -3.971 meV/unit
Assumed extra expansion of 1T': 20 %
Shift from extra expansion: -1.747 meV/unit
Softening with extra expansion: 4.385 %
Assumed Te vacancies per unit: 0.02 (no unit)
Assumed vacancy cost, 1T' minus 2H: -0.5 eV
Shift from vacancies: -10.0 meV/unit
Softening with vacancies: 3.455 %
OK
```
